# Dichlorodimethylsilane repair: why one siloxane bond does not remove a silanol: a program that tests the result

```python
"""
Result under test: a chlorosilane with f Si-Cl bonds that makes b siloxane
bonds to a surface changes the silanol count, after full hydrolysis and without
later condensation, by f - 2b. Dichlorodimethylsilane (f = 2) held by one bond
therefore leaves the count unchanged; only bridging molecules lower it.

Symbols: sigma = silanol density, reach = largest O-O distance bridged,
x = sigma*pi*reach^2, ka = anchoring rate per accessible silanol,
kb = bridging rate per anchored-molecule/free-silanol pair, ratio = kb/ka,
R = final silanols / initial silanols. Time is measured in units of 1/ka.
Silanols are placed at random on spherical pores; lengths are in nm.
"""
import math
from collections import Counter
import numpy as np
from scipy.linalg import expm

rng = np.random.default_rng(20)
pore_radius = 1.0
porosity = 0.30
sigma = 1.0
reach = 0.40
base_ratio = 10.0
condensation_reach = 0.65
steric_distance = 0.50
minimum_spacing = 0.25
short_dose = 1.0
pore_count = 2000
pore_area = 4 * math.pi * pore_radius**2


def random_pore(density, spacing=0.0):
    """Matrix of chord distances between random silanols on one pore."""
    number = rng.poisson(density * pore_area)
    if spacing == 0.0:
        points = rng.normal(size=(number, 3))
        points *= pore_radius / np.linalg.norm(points, axis=1)[:, None]
    else:
        accepted = []
        while len(accepted) < number:
            trial = rng.normal(size=3)
            trial *= pore_radius / np.linalg.norm(trial)
            if all(math.dist(trial, old) >= spacing for old in accepted):
                accepted.append(trial)
        points = np.array(accepted).reshape(number, 3)
    return np.linalg.norm(points[:, None] - points[None, :], axis=2).tolist()


def neighbours(distances, limit):
    return [[j for j, d in enumerate(row) if j != i and d < limit]
            for i, row in enumerate(distances)]


def treat_pore(distances, f, ratio, bridge_reach, block, dose, condense):
    """Follow individual reactions, then hydrolyse every remaining Si-Cl."""
    n = len(distances)
    near = neighbours(distances, bridge_reach)
    crowd = neighbours(distances, block) if block > 0 else [[] for _ in range(n)]
    site = ["OH"] * n
    molecules = []          # each entry: anchor site, list of end groups
    hcl = 0
    water = 0
    time = 0.0
    while True:
        anchors = [i for i in range(n) if site[i] == "OH"
                   and all(site[j] == "OH" for j in crowd[i])]
        bridges = [(m, j) for m in molecules if "Cl" in m[1]
                   for j in near[m[0]] if site[j] == "OH"]
        total_rate = len(anchors) + ratio * len(bridges)
        if total_rate == 0:
            break
        time += rng.exponential(1 / total_rate)
        if time > dose:
            break
        pick = rng.random() * total_rate
        if pick < len(anchors):
            i = anchors[int(pick)]
            site[i] = "OSi"
            molecules.append([i, ["OSi"] + ["Cl"] * (f - 1)])
        else:
            index = min(int((pick - len(anchors)) / ratio), len(bridges) - 1)
            molecule, j = bridges[index]
            site[j] = "OSi"
            molecule[1][molecule[1].index("Cl")] = "OSi"
        hcl += 1
    result = Counter(initial=n, free=site.count("OH"), molecules=len(molecules),
                     dose_hcl=hcl, chloride=sum(m[1].count("Cl") for m in molecules))
    for molecule in molecules:
        for k, group in enumerate(molecule[1]):
            if group == "Cl":
                molecule[1][k] = "OH"
                water += 1
                hcl += 1
    final = site.count("OH") + sum(m[1].count("OH") for m in molecules)
    rule = n + sum(f - 2 * m[1].count("OSi") for m in molecules)
    hydrogen_balance = n + 2 * water - hcl
    assert final == rule == hydrogen_balance
    result["final"] = final
    result["bridged"] = sum(m[1].count("OSi") == 2 for m in molecules)
    if condense > 0:
        assert f == 2
        available = {i for i in range(n) if site[i] == "OH"}
        available |= {m[0] for m in molecules if "OH" in m[1]}
        pairs = [(i, j) for i, row in enumerate(neighbours(distances, condense))
                 for j in row if i < j and i in available and j in available]
        rng.shuffle(pairs)
        for i, j in pairs:
            if i in available and j in available:
                available -= {int(i), int(j)}
        result["condensed_final"] = len(available)
    return result


def treat(pores, f=2, ratio=base_ratio, bridge_reach=reach, block=0.0,
          dose=math.inf, condense=0.0):
    """Summed counts, and the statistical error of R from pore-to-pore spread."""
    results = [treat_pore(p, f, ratio, bridge_reach, block, dose, condense)
               for p in pores]
    total = Counter()
    for item in results:
        total.update(item)
    R = total["final"] / total["initial"]
    spread = sum((q["final"] - R * q["initial"])**2 for q in results)
    return total, R, math.sqrt(spread) / total["initial"]


# Element balance of anchoring, bridging and hydrolysis.
# The surface Si is kept explicit; its unchanged back bonds are omitted.
silanol = Counter(Si=1, O=1, H=1)
reagent = Counter(Si=1, C=2, H=6, Cl=2)
anchored = Counter(Si=2, O=1, C=2, H=6, Cl=1)
bridged = Counter(Si=3, O=2, C=2, H=6)
hydrolysed = Counter(Si=2, O=2, C=2, H=7)
acid = Counter(H=1, Cl=1)
water_molecule = Counter(H=2, O=1)
assert silanol + reagent == anchored + acid
assert anchored + silanol == bridged + acid
assert anchored + water_molecule == hydrolysed + acid

# One isolated silanol: consumed by the dose, replaced by a new one on hydrolysis.
single, single_R, _ = treat([[[0.0]]])
assert single["free"] == 0 and single["chloride"] == 1 and single_R == 1

# Bridging probability of an isolated pair from its master equation.
# States: two OH; one anchored + one OH; bridged; both separately anchored.
for test_ratio in (0.1, 1.0, 10.0):
    generator = np.array([[-2, 0, 0, 0],
                          [2, -(1 + test_ratio), 0, 0],
                          [0, test_ratio, 0, 0],
                          [0, 1, 0, 0]], dtype=float)
    probability = expm(60 * generator)[:, 0]
    assert abs(probability[2] - test_ratio / (1 + test_ratio)) < 1e-9

# Isolated fraction on spherical pores.
pores = [random_pore(sigma) for _ in range(pore_count)]
silanol_total = sum(len(p) for p in pores)
isolated = sum(not row for p in pores for row in neighbours(p, reach)) / silanol_total
x = sigma * math.pi * reach**2
isolated_formula = math.exp(-x)
assert abs(isolated - isolated_formula) < 0.02   # sampling error is below 0.01

# Main case, and control in which bridging is impossible.
base, base_R, base_error = treat(pores, condense=condensation_reach)
control, control_R, _ = treat(pores, bridge_reach=0.0)
assert control_R == 1 and control["free"] == 0
assert base["free"] == 0 and isolated <= base_R < 1
hcl_per_molecule = base["dose_hcl"] / base["molecules"]
R_from_hcl = (2 - hcl_per_molecule) / hcl_per_molecule
assert abs(R_from_hcl - base_R) < 1e-12
condensed_R = base["condensed_final"] / base["initial"]

# Without steric blocking, faster bridging relative to anchoring removes more silanols.
scan = {}
for value in (0.1, 1.0, 10.0, 1000.0):
    scan[value] = base_R if value == base_ratio else treat(pores, ratio=value)[1]
    assert scan[value] >= isolated
assert scan[0.1] > scan[1.0] > scan[10.0] > scan[1000.0]

# Dilute limit 1 - R = w*x; tolerance covers sampling noise and order-x terms.
dilute_sigma = 0.1
dilute_pores = [random_pore(dilute_sigma) for _ in range(25000)]
_, dilute_R, dilute_error = treat(dilute_pores, ratio=1.0)
dilute_formula = 0.5 * dilute_sigma * math.pi * reach**2
assert abs((1 - dilute_R) / dilute_formula - 1) < 0.25

# Other functionalities, with identical rate parameters.
_, mono_R, _ = treat(pores, f=1)
_, tri_R, _ = treat(pores, f=3)
assert mono_R == 0 and tri_R > 1

# Effects outside the main model.
_, steric_R, _ = treat(pores, block=steric_distance)
_, mono_steric_R, _ = treat(pores, f=1, bridge_reach=0.0, block=steric_distance)
short, short_R, _ = treat(pores, dose=short_dose)
spaced_pores = [random_pore(sigma, minimum_spacing) for _ in range(pore_count)]
_, spaced_R, _ = treat(spaced_pores)
assert short["free"] > 0 and short_R > base_R

pores_per_nm3 = porosity / (4 * math.pi * pore_radius**3 / 3)
volume_density = pores_per_nm3 * pore_area * sigma * 1e21
rigid_span = 2 * 0.163 * math.sin(math.acos(-1 / 3) / 2)

print(f"pore radius: {pore_radius:.2f} nm")
print(f"porosity: {porosity:.2f}")
print(f"initial silanol density: {sigma:.2f} nm^-2")
print(f"initial silanols per film volume: {volume_density:.2e} cm^-3")
print(f"rigid O-O span (Si-O 0.163 nm, tetrahedral): {rigid_span:.3f} nm")
print(f"bridging reach: {reach:.2f} nm")
print(f"kb/ka in main case: {base_ratio:.0f}")
print(f"pores sampled: {pore_count}")
print(f"silanols sampled N0: {silanol_total}")
print(f"x = sigma*pi*reach^2: {x:.4f}")
print(f"isolated fraction, formula: {isolated_formula:.4f}")
print(f"isolated fraction, sampled: {isolated:.4f}")
print(f"pair bridging probability w: {base_ratio/(1+base_ratio):.4f}")
print(f"main case, bridging molecules B: {base['bridged']}")
print(f"main case, singly anchored molecules M: {base['chloride']}")
print(f"main case, silanols just after dose U: {base['free']}")
print(f"main case, silanols after hydrolysis: {base['final']}")
print(f"main case, final fraction R: {base_R:.4f}")
print(f"statistical standard error of R: {base_error:.4f}")
print(f"main case, removed fraction: {1-base_R:.4f}")
print(f"final silanols per film volume: {base_R*volume_density:.2e} cm^-3")
print(f"HCl per bound molecule during dose h: {hcl_per_molecule:.4f}")
print(f"R from HCl diagnostic: {R_from_hcl:.4f}")
print(f"no-bridging control, silanol fraction after dose: {control['free']/silanol_total:.4f}")
print(f"no-bridging control, R after hydrolysis: {control_R:.4f}")
for value, fraction in scan.items():
    print(f"R at kb/ka = {value:g}: {fraction:.4f}")
print(f"dilute test density: {dilute_sigma:.2f} nm^-2 (kb/ka = 1)")
print(f"dilute removed fraction, simulation: {1-dilute_R:.4f}")
print(f"dilute simulation standard error: {dilute_error:.4f}")
print(f"dilute removed fraction, w*x: {dilute_formula:.4f}")
print(f"R for f = 1, no steric blocking: {mono_R:.4f}")
print(f"R for f = 3, same rate parameters: {tri_R:.4f}")
print(f"condensation reach: {condensation_reach:.2f} nm")
print(f"R after complete condensation within reach: {condensed_R:.4f}")
print(f"steric blocking distance: {steric_distance:.2f} nm")
print(f"R for f = 2 with steric blocking: {steric_R:.4f}")
print(f"R for f = 1 with steric blocking: {mono_steric_R:.4f}")
print(f"minimum silanol separation tested: {minimum_spacing:.2f} nm")
print(f"R with minimum separation: {spaced_R:.4f}")
print(f"short dose ka*t: {short_dose:.2f}")
print(f"short dose, silanol fraction before hydrolysis: {short['free']/silanol_total:.4f}")
print(f"short dose, R after hydrolysis: {short_R:.4f}")
print("all assertions hold")
```

Printed output:

```
pore radius: 1.00 nm
porosity: 0.30
initial silanol density: 1.00 nm^-2
initial silanols per film volume: 9.00e+20 cm^-3
rigid O-O span (Si-O 0.163 nm, tetrahedral): 0.266 nm
bridging reach: 0.40 nm
kb/ka in main case: 10
pores sampled: 2000
silanols sampled N0: 25343
x = sigma*pi*reach^2: 0.5027
isolated fraction, formula: 0.6049
isolated fraction, sampled: 0.6004
pair bridging probability w: 0.9091
main case, bridging molecules B: 4220
main case, singly anchored molecules M: 16903
main case, silanols just after dose U: 0
main case, silanols after hydrolysis: 16903
main case, final fraction R: 0.6670
statistical standard error of R: 0.0039
main case, removed fraction: 0.3330
final silanols per film volume: 6.00e+20 cm^-3
HCl per bound molecule during dose h: 1.1998
R from HCl diagnostic: 0.6670
no-bridging control, silanol fraction after dose: 0.0000
no-bridging control, R after hydrolysis: 1.0000
R at kb/ka = 0.1: 0.9563
R at kb/ka = 1: 0.7988
R at kb/ka = 10: 0.6670
R at kb/ka = 1000: 0.6421
dilute test density: 0.10 nm^-2 (kb/ka = 1)
dilute removed fraction, simulation: 0.0253
dilute simulation standard error: 0.0012
dilute removed fraction, w*x: 0.0251
R for f = 1, no steric blocking: 0.0000
R for f = 3, same rate parameters: 1.4417
condensation reach: 0.65 nm
R after complete condensation within reach: 0.3788
steric blocking distance: 0.50 nm
R for f = 2 with steric blocking: 0.6599
R for f = 1 with steric blocking: 0.2875
minimum silanol separation tested: 0.25 nm
R with minimum separation: 0.7565
short dose ka*t: 1.00
short dose, silanol fraction before hydrolysis: 0.2858
short dose, R after hydrolysis: 0.7139
all assertions hold
```
